# Einstein's Energy Variance for Blackbody Radiation from Planck's Mean Energy: a program that tests the result

```python
"""
Result under test: for thermal radiation in a closed cavity, in a narrow band
that still holds many distinct mode frequencies,
    Var(E) = k T^2 dE/dT = h nu E + E^2 / Z,   Z = 8 pi nu^2 V dnu / c^3.
E: mean thermal energy in the band (no zero-point part), Z: number of modes,
nu, dnu: band centre and width, V: volume, T: temperature,
x = h nu / (k T), occupation = 1 / (exp(x) - 1).
The linear term is that of independent quanta, the quadratic that of waves.
"""
import numpy as np
import sympy as sp
from scipy.constants import h, c, k, e
from scipy.stats import binom


def occupation(x):
    return 1.0 / np.expm1(x)


def canonical_moments(levels, temperature):
    """Mean and variance from Boltzmann weights; k = 1 in these units."""
    weights = np.exp(-(levels - levels.min()) / temperature)
    weights /= weights.sum()
    mean = np.sum(weights * levels)
    return mean, np.sum(weights * (levels - mean) ** 2)


# ---------- input of the worked example ----------
side = 20e-3            # m
wavelength = 10e-6      # m
band_wavelength = 100e-9  # m
T = 1000.0              # K
T_room = 300.0          # K
hole_diameter = 5e-3    # m
oven_drift = 0.1        # K

nu = c / wavelength
dnu = c * band_wavelength / wavelength**2
volume = side**3
quantum = h * nu
x = quantum / (k * T)
n_mean = occupation(x)
Z = 8 * np.pi * nu**2 * volume * dnu / c**3


def band_energy(temperature):
    return Z * quantum * occupation(quantum / (k * temperature))


E = band_energy(T)
particle_term = quantum * E
wave_term = E**2 / Z
variance = particle_term + wave_term
sigma = np.sqrt(variance)

# ---------- variance equals k T^2 dE/dT for fixed levels ----------
oscillator = np.arange(3000) * 1.0
irregular = np.array([0.0, 0.31, 0.35, 1.7, 2.9, 2.95])
for levels in (oscillator, irregular):
    for t in (0.3, 1 / x, 5.0):
        step = 1e-4 * t
        slope = (canonical_moments(levels, t + step)[0]
                 - canonical_moments(levels, t - step)[0]) / (2 * step)
        direct = canonical_moments(levels, t)[1]
        assert abs(t**2 * slope / direct - 1) < 1e-5

# ---------- one mode: Boltzmann sum against linear + quadratic ----------
mode_mean, mode_variance = canonical_moments(oscillator, 1 / x)
assert abs(mode_mean / n_mean - 1) < 1e-10
assert abs((n_mean + n_mean**2) / mode_variance - 1) < 1e-10

# ---------- several modes: distribution built by convolution ----------
few_modes = 5
single = np.exp(-x * np.arange(120))
single /= single.sum()
total = np.array([1.0])
for _ in range(few_modes):
    total = np.convolve(total, single)
quanta = np.arange(total.size)
few_mean = np.sum(total * quanta)
few_variance = np.sum(total * (quanta - few_mean) ** 2)
few_formula = few_mean + few_mean**2 / few_modes
assert abs(few_formula / few_variance - 1) < 1e-10

# ---------- zero-point energy must be left out of E ----------
u_total, v_total = canonical_moments(oscillator + 0.5, 1 / x)
assert abs((u_total**2 - 0.25) / v_total - 1) < 1e-10
zero_point_misuse = (u_total + u_total**2) / v_total
assert zero_point_misuse > 1.5

# ---------- symbolic derivatives of the three laws ----------
q, kb, t, z = sp.symbols("q kb t z", positive=True)
planck = z * q / (sp.exp(q / (kb * t)) - 1)
wien = z * q * sp.exp(-q / (kb * t))
classical = z * kb * t
for law, expected in ((planck, q * planck + planck**2 / z),
                      (wien, q * wien),
                      (classical, classical**2 / z)):
    assert sp.simplify(kb * t**2 * sp.diff(law, t) - expected) == 0

# ---------- independent particles in a small part of a large volume ----------
particles, share = 4000, 1e-3
counts = np.arange(particles + 1)
prob = binom.pmf(counts, particles, share)
count_mean = np.sum(prob * counts)
count_variance = np.sum(prob * (counts - count_mean) ** 2)
particle_ratio = count_variance / count_mean
assert abs(particle_ratio - 1) < 2e-3   # finite share lowers it by 1e-3

# ---------- random-phase classical waves in a few modes ----------
rng = np.random.default_rng(7)
wave_modes, waves, samples = 4, 100, 20000
wave_energy = np.zeros(samples)
for _ in range(wave_modes):
    phases = rng.uniform(0, 2 * np.pi, (samples, waves))
    amplitude = np.exp(1j * phases).sum(axis=1) / np.sqrt(waves)
    wave_energy += np.abs(amplitude) ** 2
wave_ratio = wave_modes * wave_energy.var() / wave_energy.mean() ** 2
assert abs(wave_ratio - 1) < 0.06       # sampling error is about 0.01

# ---------- count the modes of the actual cube one by one ----------
# The band edges pass exactly through integer points. Rounding decides which of
# these are counted, so only the order of magnitude of count_error has meaning.
r_low = 2 * side * (nu - dnu / 2) / c
r_high = 2 * side * (nu + dnu / 2) / c
axis = np.arange(1, int(r_high) + 2, dtype=float)


def points_below(radius, first):
    """Number of positive n2, n3 with first^2 + n2^2 + n3^2 <= radius^2."""
    rest = radius**2 - first**2 - axis**2
    return np.floor(np.sqrt(np.maximum(rest, 0.0))).sum()


inner = sum(points_below(r_high, n1) - points_below(r_low, n1)
            for n1 in axis)
plane = points_below(r_high, 0.0) - points_below(r_low, 0.0)
Z_counted = 2 * inner + 3 * plane       # one polarization if one index is 0
count_error = Z_counted / Z - 1
assert abs(count_error) < 1e-4

# ---------- the example: slope of Planck's mean in SI units ----------
step = 1e-4 * T
heat_capacity = (band_energy(T + step) - band_energy(T - step)) / (2 * step)
assert abs(k * T**2 * heat_capacity / variance - 1) < 1e-6
T_equal = quantum / (k * np.log(2))
assert abs(quantum * band_energy(T_equal)
           / (band_energy(T_equal) ** 2 / Z) - 1) < 1e-10

# ---------- neglected: finite bandwidth ----------
nodes, node_weights = np.polynomial.legendre.leggauss(40)


def bandwidth_error(fraction):
    """Band-integrated variance over its centre-frequency value, minus 1."""
    y = 1 + 0.5 * fraction * nodes
    n_y = occupation(x * y)
    integrand = y**4 * n_y * (n_y + 1)
    return (0.5 * np.sum(node_weights * integrand)
            / (n_mean * (n_mean + 1)) - 1)


band_error = bandwidth_error(dnu / nu)
assert abs(bandwidth_error(0.2) / bandwidth_error(0.1) - 4) < 0.1
assert abs(band_error) < 1e-4

# ---------- neglected: open region / black walls, 1D estimate ----------
M = side * dnu / c
g_nodes, g_weights = np.polynomial.legendre.leggauss(600)
s = 0.5 * (g_nodes + 1)
open_ratio = M * np.sum(g_weights * (1 - s) * np.sinc(M * s) ** 2)
open_asymptotic = 1 - (1 + np.euler_gamma + np.log(2 * np.pi * M)) / (
    np.pi**2 * M)
assert abs(open_ratio - open_asymptotic) < 1e-3
open_total = (1 - open_ratio) * wave_term / variance

# ---------- neglected: exit hole and oven drift ----------
hole_share = np.pi * hole_diameter**2 / 4 / (6 * side**2)
n_room = occupation(quantum / (k * T_room))
hole_mean = hole_share * (1 - n_room / n_mean)
hole_variance = hole_share * (1 - n_room * (1 + n_room)
                              / (n_mean * (1 + n_mean)))
T_equivalent = sigma / heat_capacity
drift_ratio = heat_capacity * oven_drift / sigma

# ---------- output ----------
print(f"cube side: {side*1e3:.0f} mm")
print(f"wavelength: {wavelength*1e6:.0f} um")
print(f"bandwidth: {band_wavelength*1e9:.0f} nm")
print(f"temperature: {T:.0f} K")
print(f"frequency: {nu/1e12:.3f} THz")
print(f"bandwidth in frequency: {dnu/1e12:.4f} THz")
print(f"relative bandwidth: {dnu/nu:.3f}")
print(f"h dnu / kT: {h*dnu/(k*T):.4f}")
print(f"quantum h nu: {quantum/e:.5f} eV")
print(f"x = h nu / kT: {x:.4f}")
print(f"mean occupation: {n_mean:.4f}")
print(f"modes Z, formula: {Z:.5e}")
print(f"modes Z, counted: {Z_counted:.5e}")
print(f"counted/formula - 1: {count_error:.1e}")
print(f"mean number of quanta: {E/quantum:.4e}")
print(f"mean energy E: {E/e:.4e} eV = {E:.4e} J")
print(f"heat capacity dE/dT: {heat_capacity/e:.4e} eV/K")
print(f"linear (particle) term: {particle_term/e**2:.4e} eV^2")
print(f"quadratic (wave) term: {wave_term/e**2:.4e} eV^2")
print(f"variance, sum of terms: {variance/e**2:.4e} eV^2")
print(f"variance, kT^2 dE/dT: {k*T**2*heat_capacity/e**2:.4e} eV^2")
print(f"rms fluctuation: {sigma/e:.1f} eV = {sigma:.4e} J")
print(f"relative rms fluctuation: {sigma/E:.3e}")
print(f"wave share of variance: {100*wave_term/variance:.1f} %")
print(f"temperature of equal terms: {T_equal:.0f} K")
for temp in (300.0, 1000.0, 3000.0):
    energy = band_energy(temp)
    ratio = (energy**2 / Z) / (quantum * energy)
    print(f"wave/particle ratio at {temp:.0f} K: {ratio:.5f}")
print(f"5 modes, mean quanta: {few_mean:.5f}")
print(f"5 modes, variance by convolution: {few_variance:.5f}")
print(f"5 modes, variance by formula: {few_formula:.5f}")
print(f"independent particles, variance/mean: {particle_ratio:.4f}")
print(f"random waves, Z variance/mean^2: {wave_ratio:.3f}")
print(f"formula misused with zero point, factor: {zero_point_misuse:.2f}")
print(f"finite-bandwidth error of variance: {band_error:.1e}")
print(f"L dnu / c: {M:.1f}")
print(f"open region in one dimension, wave term lower by: {100*(1-open_ratio):.1f} %")
print(f"open region in one dimension, variance lower by (linear term fixed): {100*open_total:.2f} %")
print(f"hole diameter: {hole_diameter*1e3:.0f} mm")
print(f"room temperature: {T_room:.0f} K")
print(f"hole share of wall area: {100*hole_share:.2f} %")
print(f"hole, mean energy lower by (order of magnitude): {100*hole_mean:.2f} %")
print(f"hole, variance lower by (order of magnitude): {100*hole_variance:.2f} %")
print(f"wall change imitating rms: {T_equivalent*1e3:.1f} mK")
print(f"oven drift assumed: {oven_drift:.1f} K")
print(f"drift signal / rms fluctuation: {drift_ratio:.2f}")
print("all assertions hold")
```

Running it gives:

```
cube side: 20 mm
wavelength: 10 um
bandwidth: 100 nm
temperature: 1000 K
frequency: 29.979 THz
bandwidth in frequency: 0.2998 THz
relative bandwidth: 0.010
h dnu / kT: 0.0144
quantum h nu: 0.12398 eV
x = h nu / kT: 1.4388
mean occupation: 0.3110
modes Z, formula: 2.01062e+09
modes Z, counted: 2.01063e+09
counted/formula - 1: 5.9e-06
mean number of quanta: 6.2528e+08
mean energy E: 7.7525e+07 eV = 1.2421e-11 J
heat capacity dE/dT: 1.4623e+05 eV/K
linear (particle) term: 9.6119e+06 eV^2
quadratic (wave) term: 2.9892e+06 eV^2
variance, sum of terms: 1.2601e+07 eV^2
variance, kT^2 dE/dT: 1.2601e+07 eV^2
rms fluctuation: 3549.8 eV = 5.6874e-16 J
relative rms fluctuation: 4.579e-05
wave share of variance: 23.7 %
temperature of equal terms: 2076 K
wave/particle ratio at 300 K: 0.00833
wave/particle ratio at 1000 K: 0.31099
wave/particle ratio at 3000 K: 1.62492
5 modes, mean quanta: 1.55495
5 modes, variance by convolution: 2.03852
5 modes, variance by formula: 2.03852
independent particles, variance/mean: 0.9990
random waves, Z variance/mean^2: 1.000
formula misused with zero point, factor: 3.60
finite-bandwidth error of variance: 1.9e-06
L dnu / c: 20.0
open region in one dimension, wave term lower by: 3.2 %
open region in one dimension, variance lower by (linear term fixed): 0.77 %
hole diameter: 5 mm
room temperature: 300 K
hole share of wall area: 0.82 %
hole, mean energy lower by (order of magnitude): 0.80 %
hole, variance lower by (order of magnitude): 0.80 %
wall change imitating rms: 24.3 mK
oven drift assumed: 0.1 K
drift signal / rms fluctuation: 4.12
all assertions hold
```
